# Field-Induced Gap Reduction in an Undoped Slab: Quadratic to Nearly Linear

Q: I am told that a perpendicular field lowers the gap of a thin slab quadratically and that of a thick slab almost linearly. Before I accept either law, which gap do you mean, and what does "undoped" buy you?

A: I mean the single-particle gap: the distance from the highest valence subband to the lowest conduction subband, both at the in-plane momentum of the bulk band edges. The binding of an electron-hole pair is left out. "Undoped" means that the slab holds neither fixed nor mobile charge, so the field inside is uniform. Let $F$ be this internal, already screened field times the elementary charge, $L$ the thickness, $E_g$ the bulk gap, and $m_e$, $m_h$ the out-of-plane masses. The bands are parabolic and uncoupled, and the envelope functions vanish at $z=\pm L/2$. I use atomic units in the algebra.

Q: The field tilts both bands in the same direction. Should the two edges not move together and leave the gap alone?

A: They would if both states stayed at the same place. Write the two problems with the same potential energy $Fz$:

$$\left[-\frac{1}{2m_e}\frac{d^2}{dz^2}+Fz\right]\psi_c=E_c\psi_c,$$

$$\left[-E_g+\frac{1}{2m_h}\frac{d^2}{dz^2}+Fz\right]\psi_v=E_v\psi_v .$$

The kinetic term of the valence band has the opposite sign. Multiply the second equation by $-1$ and set $\eta_h=-(E_v+E_g)$:

$$\left[-\frac{1}{2m_h}\frac{d^2}{dz^2}-Fz\right]\psi_v=\eta_h\psi_v .$$

The highest $E_v$ belongs to the lowest $\eta_h$. This is a particle of positive mass on a slope of opposite sign, so the hole moves to the other face. Reflection $z\to-z$ restores the slope $+Fz$ and leaves the walls in place. The hole level is therefore the same function of mass, field and thickness as the electron level $\eta_e=E_c$, and the gap is $E_g+\eta_e+\eta_h$. The two lowerings add.

Q: That still leaves two masses, a field and a thickness. What decides whether the slab is thin?

A: One number for each carrier. With $z=Lx$, the kinetic term becomes $-\frac{1}{2mL^2}\frac{d^2}{dx^2}$ and the potential becomes $FLx$. Taking out the factor $1/(mL^2)$ leaves

$$h=-\frac12\frac{d^2}{dx^2}+fx,\qquad f=mFL^3,\qquad -\tfrac12<x<\tfrac12 .$$

Let $\varepsilon(f)$ be the lowest level of $h$. At zero field it is $\pi^2/2$. Define $g(f)=\pi^2/2-\varepsilon(f)$. The gap reduction $D$, the zero-field gap minus the gap in the field, is

$$D=\frac{g(f_e)}{m_eL^2}+\frac{g(f_h)}{m_hL^2},\qquad f_i=m_iFL^3 .$$

Thickness alone does not fix the regime. A thick slab in a weak enough field is still in the small-$f$ regime.

Q: Then start with small $f$. Why is there no linear term?

A: The field-free ground state is $\psi_0=\sqrt2\cos\pi x$. Its density is even, so the first-order shift $\langle\psi_0|x|\psi_0\rangle$ vanishes. Reflection also gives $\varepsilon(-f)=\varepsilon(f)$, so the expansion contains even powers alone.

For the quadratic term, write $\psi=\psi_0+f\psi_1+f^2\psi_2+\dots$ and $\varepsilon=\pi^2/2+f^2\varepsilon_2+\dots$. At first order, with $h_0=-\frac12d^2/dx^2$,

$$\left(h_0-\frac{\pi^2}{2}\right)\psi_1=-x\psi_0
\quad\Rightarrow\quad
\psi_1''+\pi^2\psi_1=2\sqrt2\,x\cos\pi x .$$

The right-hand side is odd, so I try

$$\psi_1=\sqrt2\left[a\,x\cos\pi x+(bx^2+c)\sin\pi x\right].$$

Differentiation gives

$$(x\cos\pi x)''+\pi^2x\cos\pi x=-2\pi\sin\pi x,$$

$$(x^2\sin\pi x)''+\pi^2x^2\sin\pi x=2\sin\pi x+4\pi x\cos\pi x,$$

while $\sin\pi x$ itself contributes nothing. Matching $x\cos\pi x$ requires $4\pi b=2$, so $b=1/(2\pi)$. Matching $\sin\pi x$ requires $2b-2\pi a=0$, so $a=1/(2\pi^2)$. At the walls the cosine vanishes, which leaves $b/4+c=0$, so $c=-1/(8\pi)$.

Q: You have a first-order function. The energy still needs an integral, and that is where factors get lost.

A: At second order,

$$\left(h_0-\frac{\pi^2}{2}\right)\psi_2+x\psi_1=\varepsilon_2\psi_0 .$$

Project on $\psi_0$. The first term drops out, because $h_0$ is Hermitian for functions that vanish at the walls. Hence

$$\varepsilon_2=\langle\psi_0|x|\psi_1\rangle
=2\left[\frac{I_1}{2\pi^2}+\frac{I_2}{2\pi}-\frac{I_3}{8\pi}\right],$$

where, with all integrals from $-\frac12$ to $\frac12$,

$$I_1=\int x^2\cos^2\pi x\,dx,\quad I_2=\int x^3\sin\pi x\cos\pi x\,dx,\quad I_3=\int x\sin\pi x\cos\pi x\,dx .$$

Integration by parts gives three auxiliary results:

$$\int x\sin2\pi x\,dx=\frac1{2\pi},\qquad
\int x^2\cos2\pi x\,dx=-\frac1\pi\cdot\frac1{2\pi}=-\frac1{2\pi^2},$$

$$\int x^3\sin2\pi x\,dx=\frac1{8\pi}+\frac3{2\pi}\left(-\frac1{2\pi^2}\right)=\frac1{8\pi}-\frac3{4\pi^3}.$$

With $\cos^2\pi x=\frac12(1+\cos2\pi x)$ and $\sin\pi x\cos\pi x=\frac12\sin2\pi x$,

$$I_1=\frac1{24}-\frac1{4\pi^2},\qquad I_2=\frac1{16\pi}-\frac3{8\pi^3},\qquad I_3=\frac1{4\pi}.$$

Insert these:

$$\varepsilon_2=2\left[\frac1{48\pi^2}-\frac1{8\pi^4}+\frac1{32\pi^2}-\frac3{16\pi^4}-\frac1{32\pi^2}\right]
=\frac1{24\pi^2}-\frac5{8\pi^4}.$$

This is negative. With $C=-\varepsilon_2$,

$$C=\frac{15-\pi^2}{24\pi^4}=0.0021945,\qquad g\approx Cf^2 .$$

Each carrier contributes $C(mFL^3)^2/(mL^2)=CmF^2L^4$, so

$$D\approx C(m_e+m_h)F^2L^4\qquad(f_e,f_h\ \text{small}).$$

The field polarizes each carrier and then acts on the displacement it has produced. That is why $F$ appears twice. A heavier carrier is easier to displace, because its subbands lie closer together.

Q: How small is small? You have an expansion, not a range.

A: Numerical solution of the scaled problem gives the range. At $f=10$, $g=0.2177$ against $Cf^2=0.2195$, so the quadratic law is 0.8% too high. At $f=30$ it is 7% too high, and at $f=100$ it gives 21.9 against 15.0. The large-looking value $f=10$ is still weak because the field must compete with the spacing of the first two levels, $3\pi^2/2\approx15$, through a matrix element of $x$ well below one.

Q: A quadratic law cannot go on for ever. What stops it?

A: The walls. A carrier cannot move farther than the face. To see what replaces the quadratic law, solve the problem without expanding. The equation $\psi''=2(fx-\varepsilon)\psi$ becomes the Airy equation $d^2\psi/dy^2=y\psi$ when

$$y=(2f)^{1/3}\left(x-\frac{\varepsilon}{f}\right).$$

The two derivatives supply $(2f)^{2/3}$, and the right-hand side is $2f\,(2f)^{-1/3}y\,\psi$, so the factors cancel. The solution is a combination of $\mathrm{Ai}(y)$ and $\mathrm{Bi}(y)$. It vanishes at both walls, where $y=y_\pm=(2f)^{1/3}(\pm\frac12-\varepsilon/f)$, if

$$\mathrm{Ai}(y_-)\,\mathrm{Bi}(y_+)=\mathrm{Ai}(y_+)\,\mathrm{Bi}(y_-).$$

For large $f$ the upper wall lies deep in the forbidden region. There $\mathrm{Ai}(y_+)/\mathrm{Bi}(y_+)\approx\frac12\exp(-\frac43y_+^{3/2})$, which is exponentially small. The condition reduces to $\mathrm{Ai}(y_-)=0$. Its first root is $y_-=-a_1$, with $a_1=2.33811$. Therefore

$$(2f)^{1/3}\left(-\frac12-\frac\varepsilon f\right)=-a_1
\quad\Rightarrow\quad
\varepsilon\approx-\frac f2+a_1\left(\frac{f^2}{2}\right)^{1/3},$$

where I used $f/(2f)^{1/3}=(f^2/2)^{1/3}$.

Q: Put the units back. I want to see whether the result is really linear.

A: For one carrier, $f/2$ divided by $mL^2$ is $FL/2$. The Airy term gives $a_1(F^2/2)^{1/3}m^{-1/3}$, in which all powers of $L$ cancel. The zero-field energy gives $\pi^2/(2mL^2)$. Adding both carriers,

$$D\approx FL-a_1\left(\frac{F^2}{2}\right)^{1/3}\left(m_e^{-1/3}+m_h^{-1/3}\right)+\frac{\pi^2}{2L^2}\left(\frac1{m_e}+\frac1{m_h}\right).$$

The first term is the full potential drop. The second is the cost of squeezing each carrier into the corner between a wall and the slope. The third is the confinement energy that each carrier had at zero field and no longer pays. At $f=100$ this form gives $g=14.954$ against the numerical 14.953. At $f=30$ it is 9% too high, so the two limiting laws nearly meet in their ranges of use.

At fixed field the slope in thickness is

$$\frac{dD}{dL}=F-\frac{\pi^2}{L^3}\left(\frac1{m_e}+\frac1{m_h}\right),$$

which tends to $F$. The graph of $D$ against $L$ approaches a straight line, but one with a negative intercept. In the field, the correction grows as $F^{2/3}$, more slowly than $FL$, though not by much.

Q: So "nearly linear" could hide a good deal. Can you measure how near?

A: Use the local exponent $p=f g'(f)/g(f)$. It is 2 for a quadratic law and 1 for a proportional one. Since the ground-state energy is stationary against changes of the normalized wave function, $\varepsilon'(f)=\langle x\rangle$, so $g'=-\langle x\rangle$.

The exponent cannot fall below 1. The lowest level is the minimum over trial functions of $\langle h_0\rangle+f\langle x\rangle$. Each trial function gives a straight line in $f$, and a minimum of straight lines is concave. Thus $g$ is convex, and $g(0)=0$. A convex curve lies above its tangents, so $0=g(0)\ge g(f)-fg'(f)$, which gives $p\ge1$.

From the large-$f$ form, with $A=a_1/2^{1/3}$,

$$p-1\approx\frac{\frac13Af^{2/3}-\pi^2/2}{\frac12f-Af^{2/3}+\pi^2/2}\;\longrightarrow\;\frac{2A}{3}f^{-1/3}.$$

In the final regime $f$ must grow a thousandfold to reduce the excess over 1 tenfold. Numerically, $p$ is 1.56 at $f=100$, 1.18 at $f=1000$ and 1.07 at $f=10^4$. At 50 logarithmically spaced values from $f=1$ to $f=10^4$ it falls at every step. I have not proved this steady fall for all $f$.

Q: That is the exponent in field. Is the exponent in thickness the same?

A: No. For equal masses, $D$ is proportional to $g(mFL^3)/L^2$. The cube multiplies the logarithmic derivative by 3 and the denominator subtracts 2, so the thickness exponent at fixed field is $q=3p-2$. It runs from 4 to 1. When $p=1.1$, $q$ is still 1.3, even though the slope $dD/dL$ may already be almost constant. The intercept causes the difference.

Q: Where would you place the crossover, then?

A: A convenient mark is the thickness at which the leading laws are equal:

$$C(m_e+m_h)F^2L^4=FL
\quad\Rightarrow\quad
L^*=\left[C(m_e+m_h)F\right]^{-1/3}.$$

For equal masses this means $f=1/(2C)\approx228$. There $D$ is $0.44\,FL$ and $p=1.37$. So $L^*$ lies inside a broad crossover; it is not the start of accurate linearity.

Q: Give me a case with numbers, and preferably one that someone might make.

A: Take rough parameters in the regime of a tellurium film used as a channel: a bulk gap of 0.35 eV, both out-of-plane masses 0.1 electron mass, and relative permittivity 30. Let the internal field be 0.05 MV/cm, or $9.7235\times10^{-6}$ atomic units, so the potential energy changes by 0.005 eV per nm. Then

$$L^{*3}=\frac{1}{0.0021945\times0.2\times9.7235\times10^{-6}}=2.343\times10^8,$$

so $L^*$ is 616.5 Bohr radii, or 32.6 nm (326 angstrom). With field, masses and bulk gap held fixed, the model gives:

| $L$ (nm) | $FL$ (eV) | $D$ (eV) | gap (eV) | $p$ |
|---:|---:|---:|---:|---:|
| 10 | 0.05 | 0.0014 | 0.424 | 1.99 |
| 20 | 0.10 | 0.020 | 0.349 | 1.75 |
| 40 | 0.20 | 0.106 | 0.249 | 1.27 |
| 60 | 0.30 | 0.203 | 0.149 | 1.15 |
| 80 | 0.40 | 0.302 | 0.049 | 1.11 |

Q: Show me that the two ends follow from your formulas.

A: At 10 nm, $f=6.56$ and $Cf^2=0.0944$. The zero-field confinement energy of both carriers is $0.42377+0.00144-0.35=0.0752$ eV. It equals $\pi^2/(mL^2)$, so the energy factor $2/(mL^2)$ is $0.0752\times2/\pi^2=0.0152$ eV. The product is 0.0014 eV.

At 80 nm the potential drop is 0.400 eV, the squeezing cost is 0.099 eV, and the recovered confinement energy is 0.001 eV. Thus $D=0.400-0.099+0.001=0.302$ eV. The quadratic law would give 5.9 eV here.

The same case shows what the linear law means physically. Differentiating $D$ gives $dD/dF=L(|\langle x\rangle_e|+|\langle x\rangle_h|)$, the mean distance between electron and hole. At 80 nm each carrier sits on average 6.6 nm from its face, so the distance is $80-2\times6.6=66.8$ nm. Once this distance is limited by the faces, further field adds energy almost in proportion. Between 70 and 80 nm the slope $dD/dL$ is $0.993F$.

Q: The gap is nearly gone at 80 nm. What happens if I go on?

A: In this model it closes at 89.8 nm. Beyond that, the lowest conduction level lies below the highest valence level. Electrons would then transfer between the faces and screen the field, so the undoped solution ends there. At a given field, this also limits how near to linear one can get. The drop $FL$ at closure is 0.45 eV, more than the bulk gap, because the squeezing energy of both carriers must be overcome too. The zero-field confinement energy cancels from the gap in this regime. Since $f=m(FL)L^2$, and the closing of the gap caps $FL$, a very large $f$ requires a thick slab in a weak field.

Q: Heat can supply charge before the gap closes. Did you forget temperature?

A: No, and it restricts the example. I estimate the thermal electron and hole sheets from all subbands, with an in-plane mass of 0.1, fourfold degeneracy and the chemical potential at midgap. I then place them on opposite faces. At 77 K and 80 nm their screening field is 1.6% of $F$. At 300 K it is 3% at 40 nm, 19% at 60 nm and 120% at 80 nm. The last value is not a solution; it says that the assumed uniform field is inconsistent. The 80 nm entry is therefore a result for a cooled film, and the 60 nm entry is only rough at 300 K. Solving for potential and charge together, with the field at the faces held at $F$, raises the gap from 0.049 to 0.053 eV at 80 nm and 77 K, and from 0.149 to 0.174 eV at 60 nm and 300 K. These fractions depend exponentially on the rough bulk gap: with 0.33 eV in place of 0.35 eV, the 1.6% at 77 K becomes 7%.

Q: And real tellurium?

A: Real tellurium films are usually p-type, which breaks the assumption of an undoped slab. For a rough density of $10^{18}$ cm$^{-3}$ ionized acceptors, the fixed charge alone would change the field across the 80 nm by 9.7 times $F$. Together with the applied field, that much band bending would close the gap, so the film cannot be free of carriers, and they screen the field. The 0.30 eV reduction then does not apply, and the band profile must be found together with the charge. To keep the change of field below 10% at this field and thickness, the density must stay below about $10^{16}$ cm$^{-3}$. A gate oxide can bear this field: continuity of displacement gives 0.375 MV/cm in an oxide of permittivity 4, well below the rough 10 MV/cm at which good oxides break down. Breakdown inside the narrow-gap film is a separate question that this model does not treat.

Q: Hard walls and parabolic bands also look suspicious in a narrow-gap material.

A: They matter most for the thin slab. These estimates are changes relative to $D$, each taken separately:

| Change | 10 nm | 80 nm |
|---|---:|---:|
| nonparabolic bands | +54% | +1% |
| leakage into barrier | +79% | +3% |
| hole mass doubled | +49% | +3% |

The first row uses a two-band dispersion to first order, in which a level of kinetic energy $K$ is lowered by $K^2/E_g$; this overstates the effect at 10 nm, where higher orders bring it down to about 40%. The second assumes a barrier of 3 eV with mass 0.5, which makes the 10 nm slab act like one of 11.6 nm. The fourth power of thickness explains the large effect: $(11.58/10)^4=1.80$. This effective thickness is matched to the lowest level only; solving the finite well in the field gives +74% at 10 nm and the same +3% at 80 nm. In the third row, the 10 nm entry follows from the sum of masses in the quadratic law, which rises by half. At 80 nm the heavier hole mainly lowers its own squeezing cost, which varies as $m_h^{-1/3}$, so the effect is small.

All three changes raise $D$. Taken together in a two-band well with finite barriers, they multiply it by about 2.5 at 10 nm and add about 6% at 80 nm. So the 0.0014 eV at 10 nm may be too low by a factor of two to three, while the 0.30 eV at 80 nm is firm to several percent within the undoped model. The mass correction can have either sign, because the masses of tellurium depend on direction: an electron mass of 0.07 in place of 0.1 lowers $D$ by 15% at 10 nm and by 2% at 80 nm. The remaining 0.05 eV gap is less certain, because it is a small difference of larger numbers and inherits any error in the rough bulk gap. Image charges at the faces repel the displaced carriers and make the reduction at 80 nm smaller by roughly 0.002 to 0.003 eV.

Q: Could electrons simply tunnel from the valence to the conduction band?

A: While the slab gap is positive, no conduction state has the energy of a filled valence state, so elastic transfer is absent. As a measure of how weakly the field connects the two bands across the gap, the semiclassical factor for crossing the full bulk gap at this field is $e^{-52.7}$, about $10^{-23}$. For these parameters the limit is set by charge in the film or by the closing of the gap, not by tunnelling. The numerical output lists most of the values behind these estimates.

## Numbers as computed

```
C = 0.0021945, C from sum = 0.0021945, a1 = 2.33811
Exponent range tested: f = 1 to 10000, p = 1.9998 to 1.0681
Scaled problem: f, g, C f^2, large-f law, exponent p
        1     0.00219      0.00219     3.57905  1.9998
       10     0.21771      0.21945     1.32114  1.9843
       30     1.85199      1.97507     2.01766  1.8856
      100    14.95289     21.94523    14.95373  1.5617
      300    71.77082    197.50706    71.77082  1.3175
     1000   319.35909   2194.52292   319.35909  1.1782
    10000  4143.56867 219452.29241  4143.56867  1.0681
Inputs: mass 0.1 (both), bulk gap 0.35 eV, permittivity 30
Internal field 0.05 MV/cm = 9.7235e-06 atomic units
Crossover thickness 32.62 nm = 326.2 angstrom
There: f = 227.8, D/(F L) = 0.4356, p = 1.3655
L (nm), f, F L, D, quadratic law, large-f law, gap (eV), p
   10     6.56  0.05000  0.00144  0.00144  0.02608  0.42377  1.9931
   20    52.49  0.10000  0.01958  0.02304  0.01968  0.34922  1.7528
   40   419.95  0.20000  0.10558  0.36864  0.10558  0.24912  1.2684
   60  1417.33  0.30000  0.20296  1.86622  0.20296  0.14912  1.1525
   80  3359.60  0.40000  0.30205  5.89817  0.30205  0.04912  1.1055
Gap closes at thickness 89.8 nm
Slope of D in thickness, 70 to 80 nm, over F: 0.9928
Thermal screening field over F (in-plane mass 0.1, 4-fold):
  40 nm: 4.72e-09 at 77 K, 2.84e-02 at 300 K
  60 nm: 8.84e-06 at 77 K, 1.93e-01 at 300 K
  80 nm: 1.64e-02 at 77 K, 1.20e+00 at 300 K
Doping 1e+18 cm^-3, 80 nm: field change over F 9.65
Doping that changes F by 10 percent: 1.04e+16 cm^-3
Barrier for leakage: 3.0 eV, mass 0.5
Relative change of D:
  10 nm: nonparabolic bands +0.537, doubled hole mass +0.490
  10 nm: barrier leakage +0.788 (effective thickness 11.58 nm)
  80 nm: nonparabolic bands +0.009, doubled hole mass +0.033
  80 nm: barrier leakage +0.026 (effective thickness 81.59 nm)
Mean distance of carrier from its face, 80 nm: 6.61 nm
Image-charge change of gap, 80 nm: 0.00211 eV
Interband tunnelling factor exp(-52.7) = 1.3e-23
Field in gate oxide of permittivity 4: 0.375 MV/cm
```
